# Probability of a fatal gate-oxide defect in a large power device: a numerical check

```python
# Result under test: point defects scattered independently with mean density D
# over an oxide of area A hit it at least once with probability
#     P = 1 - exp(-mu),   mu = D*A   (mean number of defects per device).
# For D = 0.1 per cm^2 and A = 0.2 cm^2 this is close to two percent.
# Also tested: multiple hits, groups of devices, clustering, partial coverage,
# finite defect size, uncertainty of D, and wear-out of defect-free oxide.
import math
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import weibull_min

density = 0.1          # fatal defects per cm^2
area = 0.2             # gate-oxide area of one device, cm^2
mu = density * area


def hit_probability(mean_count):
    return -math.expm1(-mean_count)


P = hit_probability(mu)
P_one = mu * math.exp(-mu)
P_multiple = P - P_one

# --- Random scattering of defects over a large array of square devices ---
rng = np.random.default_rng(12345)
columns, rows, runs = 500, 400, 400
devices = columns * rows
side = math.sqrt(area)
defects = round(density * devices * area)
group_size = 10
patch_devices = 500
patch_area = patch_devices * area
samples = {name: [] for name in ("any", "one", "multiple", "group", "half")}
patch_counts = []
for _ in range(runs):
    x = rng.uniform(0, columns * side, defects)
    y = rng.uniform(0, rows * side, defects)
    column = np.minimum((x / side).astype(int), columns - 1)
    row = np.minimum((y / side).astype(int), rows - 1)
    index = row * columns + column
    counts = np.bincount(index, minlength=devices)
    samples["any"].append(np.mean(counts > 0))
    samples["one"].append(np.mean(counts == 1))
    samples["multiple"].append(np.mean(counts > 1))
    grouped = counts.reshape(-1, group_size).sum(axis=1)
    samples["group"].append(np.mean(grouped > 0))
    # Oxide in ten stripes per device, covering half of its area
    on_oxide = (10 * x / side) % 1.0 < 0.5
    striped = np.bincount(index[on_oxide], minlength=devices)
    samples["half"].append(np.mean(striped > 0))
    patch_counts.append(counts.reshape(-1, patch_devices).sum(axis=1))

P_group = hit_probability(group_size * mu)
P_half = hit_probability(mu / 2)
predicted = {"any": P, "one": P_one, "multiple": P_multiple,
             "group": P_group, "half": P_half}
simulated, error = {}, {}
for name, values in samples.items():
    simulated[name] = np.mean(values)
    error[name] = np.std(values, ddof=1) / math.sqrt(runs)
    # five standard errors of the random sampling
    assert abs(simulated[name] - predicted[name]) < 5 * error[name], name
# The simulation is sharp enough to reject the shortcut P = mu
assert abs(simulated["any"] - mu) > 5 * error["any"]
assert abs(simulated["group"] - group_size * mu) > 5 * error["group"]

# --- Limit of many small cells: error falls as 1/n ---
cell_numbers = (1, 10, 100, 1000)
cell_P = [1 - (1 - mu / n) ** n for n in cell_numbers]
for n, value in zip(cell_numbers[1:], cell_P[1:]):
    leading = math.exp(-mu) * mu**2 / (2 * n)
    assert abs((value - P) / leading - 1) < 0.02   # next order in mu/n

# --- Bounds and the surplus of multiply hit devices ---
for m in np.geomspace(1e-3, 5, 60):
    assert m - m**2 / 2 < hit_probability(m) < m
surplus = sum((k - 1) * mu**k * math.exp(-mu) / math.factorial(k)
              for k in range(2, 15))
assert abs(surplus - (mu - P)) < 1e-14

# --- Large area, and density required for a chosen failure probability ---
large_area = 10.0      # cm^2
P_large = hit_probability(density * large_area)
many = 10**6
assert abs(1 - (1 - density * large_area / many) ** many - P_large) < 1e-6
target = 1e-4
needed_density = -math.log1p(-target) / area
root = brentq(lambda d: 1 - (1 - d * area / 1000) ** 1000 - target,
              1e-6, 1e-1, xtol=1e-14)
assert abs(root / needed_density - 1) < 1e-6

# --- Clustering: gamma-distributed density, formula against quadrature ---
shapes = (1.0, 0.5, 0.02)
clustered = []
for a in shapes:
    formula = 1 - (1 + mu / a) ** (-a)

    def integrand(u, a=a):
        # u = z**a removes the endpoint singularity; z = density / scale
        z = u ** (1 / a)
        return math.exp(-z) * hit_probability(mu / a * z)

    integral = quad(integrand, 0, 60**a, epsabs=1e-12, limit=300)[0]
    assert abs(integral / math.gamma(a + 1) - formula) < 1e-8
    assert formula < P
    clustered.append(formula)

# --- Uncertainty of a density obtained by counting defects on a patch ---
mean_patch = density * patch_area
relative_sd = 1 / math.sqrt(mean_patch)
all_patches = np.concatenate(patch_counts)
simulated_sd = all_patches.std() / all_patches.mean()
assert abs(simulated_sd / relative_sd - 1) < 0.01  # sampling and finite array
P_low = hit_probability(mu * (1 - relative_sd))
P_high = hit_probability(mu * (1 + relative_sd))

# --- Finite defect size on striped oxide ---
stripe, pitch, diameter = 5.0, 10.0, 1.0   # micrometres
centres = (np.arange(20000) + 0.5) / 20000 * pitch
chord = np.linspace(-diameter / 2, diameter / 2, 101)
touches = np.any((centres[:, None] + chord) % pitch < stripe, axis=1)
enlargement = (stripe + diameter) / stripe
assert abs(touches.mean() * pitch / stripe - enlargement) < 1e-3
P_size = hit_probability(mu * enlargement)

# --- Wear-out of defect-free oxide, assumed Weibull law ---
service, life, slope = 20.0, 200.0, 5.0    # years, years, shape parameter
P_wear = -math.expm1(-(service / life) ** slope)
assert abs(weibull_min.cdf(service, slope, scale=life) / P_wear - 1) < 1e-9
equal_life = service / mu ** (1 / slope)
root = brentq(lambda t: weibull_min.cdf(service, slope, scale=t) - P, 21, 500)
assert abs(root / equal_life - 1) < 1e-8
assert P_wear < 0.01 * P

# --- Working field and the thickness of an immediately fatal thin spot ---
voltage, thickness, breakdown = 20.0, 50.0, 10.0   # V, nm, MV/cm
field = 10 * voltage / thickness                   # 1 V/nm = 10 MV/cm
fatal_thickness = 10 * voltage / breakdown         # nm
assert field < breakdown

print(f"defect density D: {density:.1f} per cm^2")
print(f"oxide area A: {area:.1f} cm^2")
print(f"mean defects per device mu: {mu:.4f}")
print(f"probability of no defect: {100 * math.exp(-mu):.4f} %")
print(f"probability of at least one, P: {100 * P:.4f} %")
print(f"probability of exactly one: {100 * P_one:.4f} %")
print(f"probability of two or more: {100 * P_multiple:.4f} %")
print(f"mu - P: {100 * (mu - P):.4f} percentage points")
print(f"relative excess of mu over P: {100 * (mu / P - 1):.2f} %")
print(f"simulated devices per run: {devices}, runs: {runs}")
print(f"simulated defects per run: {defects}")
print(f"simulated P: {100 * simulated['any']:.4f} %")
print(f"standard error of simulated P: {100 * error['any']:.5f} %")
print(f"simulated two or more: {100 * simulated['multiple']:.4f} %")
for n, value in zip(cell_numbers, cell_P):
    print(f"P from {n} cells: {100 * value:.5f} %")
print(f"{group_size} devices, at least one defect: {100 * P_group:.2f} %")
print(f"same, simulated: {100 * simulated['group']:.2f} %")
print(f"same, shortcut: {100 * group_size * mu:.2f} %")
print(f"area {large_area:.0f} cm^2, P: {100 * P_large:.1f} %")
print(f"same, shortcut: {100 * density * large_area:.1f} %")
print(f"target failure probability: {1e6 * target:.0f} ppm")
print(f"density needed for target: {needed_density:.3e} per cm^2")
for a, value in zip(shapes, clustered):
    print(f"clustered P, gamma shape {a:.2f}: {100 * value:.3f} %")
print(f"inspected area: {patch_area:.0f} cm^2")
print(f"mean defects on inspected area: {mean_patch:.0f}")
print(f"relative s.d. of density: {100 * relative_sd:.1f} %")
print(f"same, simulated: {100 * simulated_sd:.1f} %")
print(f"P for density one s.d. low: {100 * P_low:.2f} %")
print(f"P for density one s.d. high: {100 * P_high:.2f} %")
print(f"P if oxide covers half the area: {100 * P_half:.3f} %")
print(f"same, simulated: {100 * simulated['half']:.3f} %")
print(f"stripe width: {stripe:.0f} um, defect diameter: {diameter:.0f} um")
print(f"effective area factor for defect size: {enlargement:.2f}")
print(f"upper estimate of P with defect size: {100 * P_size:.2f} %")
print(f"service time: {service:.0f} years")
print(f"assumed Weibull life: {life:.0f} years, shape: {slope:.0f}")
print(f"wear-out probability in service: {100 * P_wear:.4f} %")
print(f"Weibull life for wear-out equal to P: {equal_life:.1f} years")
print(f"gate voltage: {voltage:.0f} V, oxide: {thickness:.0f} nm")
print(f"working oxide field: {field:.1f} MV/cm")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")
print(f"thin spot fatal at once below: {fatal_thickness:.0f} nm")
print("done: every assertion held")
```

It prints:

```
defect density D: 0.1 per cm^2
oxide area A: 0.2 cm^2
mean defects per device mu: 0.0200
probability of no defect: 98.0199 %
probability of at least one, P: 1.9801 %
probability of exactly one: 1.9604 %
probability of two or more: 0.0197 %
mu - P: 0.0199 percentage points
relative excess of mu over P: 1.00 %
simulated devices per run: 200000, runs: 400
simulated defects per run: 4000
simulated P: 1.9800 %
standard error of simulated P: 0.00016 %
simulated two or more: 0.0198 %
P from 1 cells: 2.00000 %
P from 10 cells: 1.98210 %
P from 100 cells: 1.98033 %
P from 1000 cells: 1.98015 %
10 devices, at least one defect: 18.13 %
same, simulated: 18.12 %
same, shortcut: 20.00 %
area 10 cm^2, P: 63.2 %
same, shortcut: 100.0 %
target failure probability: 100 ppm
density needed for target: 5.000e-04 per cm^2
clustered P, gamma shape 1.00: 1.961 %
clustered P, gamma shape 0.50: 1.942 %
clustered P, gamma shape 0.02: 1.377 %
inspected area: 100 cm^2
mean defects on inspected area: 10
relative s.d. of density: 31.6 %
same, simulated: 31.6 %
P for density one s.d. low: 1.36 %
P for density one s.d. high: 2.60 %
P if oxide covers half the area: 0.995 %
same, simulated: 0.995 %
stripe width: 5 um, defect diameter: 1 um
effective area factor for defect size: 1.20
upper estimate of P with defect size: 2.37 %
service time: 20 years
assumed Weibull life: 200 years, shape: 5
wear-out probability in service: 0.0010 %
Weibull life for wear-out equal to P: 43.7 years
gate voltage: 20 V, oxide: 50 nm
working oxide field: 4.0 MV/cm
rough breakdown field: 10 MV/cm
thin spot fatal at once below: 20 nm
done: every assertion held
```
